**Blade-test energy, plastic work and water-assisted cleavage**

The program tests the blade formula $G=3E'h^3t_b^2/(16L^4)$, where $E'$ is the bending modulus, $h$ the wafer thickness, $t_b$ the blade thickness and $L$ the crack length, against differenced finite-element beam energies. It pulls a bond and a yielding layer apart step by step and asserts that the opening work equals the reversible work $W$ plus the plastic work, and equals $W$ when the layer does not yield. A beam integrated through this plastic zone to a distant blade gives the same reading within 1 %. For an oxide bond, enumerated water occupations confirm the reversible work $W(p)$ at water pressure $p$, and the rate law, fixed at one pressure, has its threshold at $W(p)$ at another. Crack growth in time is compared with a separate time integral and with the logarithmic law. The output shows a metal-bond reading of 8.4 J/m² for $W=2$ J/m². It also shows a moist-air oxide reading of 1.51 J/m² after one day, between the wet value of 0.32 J/m² and the dry value of 2.56 J/m². All material parameters are assumed model values. The metal reading applies to a layer that can flow sideways or form voids, because a fully confined layer with the same yield stress would dissipate far less.

## Numerical check

```python
"""
Result under test: a blade test reads the energy release rate
    G = 3 E' h^3 t_b^2 / (16 L^4),
which is not automatically a reversible work of adhesion W.
 * A yielding interlayer raises it: G = W + d (s_peak^2 - s_y^2)/(2 H).
 * Water lets the crack creep on below the dry work, but never below
   W(p) = W_dry - N kT ln(1 + p/p_half).
Symbols: E' bending modulus, h wafer thickness, t_b blade thickness,
L crack length from blade to tip, d interlayer thickness, s_peak bond
strength, s_y yield stress, H hardening modulus, N areal bond density,
p water pressure, p_half pressure at which half the cleaved sites hold water.
G and W count both new surfaces. Note 1 GPa nm = 1 J/m^2.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------- blade geometry, rough values for silicon wafers ----------
modulus = 170e9
wafer = 725e-6
blade = 100e-6
blade_constant = 3 * modulus * wafer**3 * blade**2 / 16


def release_rate(length):
    return blade_constant / length**4


def crack_length(energy):
    return (blade_constant / energy) ** 0.25


# Finite-element beam arm, in units h = E' = 1 and half-opening = 1.
def two_arm_energy(length, foundation):
    inertia = 1 / 12
    base_sizes = [0.1] * 100 if foundation > 0 else []
    sizes = base_sizes + [length / 20] * 20
    size = 2 * (len(sizes) + 1)
    stiffness = np.zeros((size, size))
    for i, e in enumerate(sizes):
        bend = inertia / e**3 * np.array([
            [12, 6*e, -12, 6*e], [6*e, 4*e*e, -6*e, 2*e*e],
            [-12, -6*e, 12, -6*e], [6*e, 2*e*e, -6*e, 4*e*e]])
        if i < len(base_sizes):
            bend = bend + foundation * e / 420 * np.array([
                [156, 22*e, 54, -13*e], [22*e, 4*e*e, 13*e, -3*e*e],
                [54, 13*e, 156, -22*e], [-13*e, -3*e*e, -22*e, 4*e*e]])
        stiffness[2*i:2*i+4, 2*i:2*i+4] += bend
    if foundation == 0:
        stiffness = stiffness[2:, 2:]      # clamped at the crack tip
    force = np.zeros(len(stiffness))
    force[-2] = 1.0
    return 1 / np.linalg.solve(stiffness, force)[-2]


def differenced_rate(length, foundation):
    step = 1e-3 * length
    return -(two_arm_energy(length + step, foundation)
             - two_arm_energy(length - step, foundation)) / (2 * step)


def foundation_rate(length):
    """Release rate with root compliance, foundation stiffness 2E'/h."""
    inertia = 1 / 12
    r = (2 / (4 * inertia)) ** -0.25
    compliance = (length**3 + 3*length**2*r + 3*length*r**2
                  + 1.5*r**3) / (3 * inertia)
    return (length + r)**2 / inertia / compliance**2


arm = 20.0
clamped_formula = 3 * 2**2 / (16 * arm**4)
assert abs(differenced_rate(arm, 0) / clamped_formula - 1) < 1e-4
assert abs(differenced_rate(arm, 2.0) / foundation_rate(arm) - 1) < 1e-3

# ---------- yielding interlayer, units nm and GPa ----------
layer = 200.0
layer_modulus = 150.0
hardening = 10.0
yield_stress = 0.6
metal_work = 2.0
peak_stress = 1.0
bond_range = metal_work / (math.e * peak_stress)


def bond_traction(opening, peak):
    x = opening / bond_range
    return peak * x * math.exp(1 - x)


def layer_response(stretch, plastic, yield_value):
    stress = layer_modulus * (stretch / layer - plastic)
    excess = stress - (yield_value + hardening * plastic)
    if excess > 0:
        increment = excess / (layer_modulus + hardening)
        return stress - layer_modulus * increment, plastic + increment
    return stress, plastic


def pull_apart(peak, yield_value):
    """Open bond and layer in series; return opening, stress, plastic strain."""
    step = 0.01
    total, bond, plastic = 0.0, 0.0, 0.0
    openings, stresses = [0.0], [0.0]
    largest_jump = 0.0
    while bond < 25 * bond_range:
        total += step

        def mismatch(s):
            return (bond_traction(s, peak)
                    - layer_response(total - s, plastic, yield_value)[0])

        new_bond = brentq(mismatch, bond, bond + 10 * step, xtol=1e-12)
        largest_jump = max(largest_jump, new_bond - bond)
        bond = new_bond
        stress, plastic = layer_response(total - bond, plastic, yield_value)
        openings.append(total)
        stresses.append(stress)
    assert largest_jump < 5 * step         # stable separation, no snap
    return np.array(openings), np.array(stresses), plastic


def opening_work(openings, stresses):
    return float(np.sum((stresses[1:] + stresses[:-1])
                        * np.diff(openings)) / 2)


plastic_formula = layer * (peak_stress**2 - yield_stress**2) / (2 * hardening)
openings, stresses, plastic_strain = pull_apart(peak_stress, yield_stress)
ductile_total = opening_work(openings, stresses)
assert abs(ductile_total / (metal_work + plastic_formula) - 1) < 2e-3

elastic_curve = pull_apart(peak_stress, 1.2 * peak_stress)
elastic_total = opening_work(*elastic_curve[:2])
assert elastic_curve[2] == 0.0
assert abs(elastic_total / metal_work - 1) < 2e-3

stronger = opening_work(*pull_apart(1.05 * peak_stress, yield_stress)[:2])
weaker = opening_work(*pull_apart(0.95 * peak_stress, yield_stress)[:2])
amplification = (stronger - weaker) / (0.10 * metal_work)
amplification_formula = 1 + layer * peak_stress**2 / (hardening * metal_work)
assert abs(amplification / amplification_formula - 1) < 0.02

# Beam through the plastic zone: w'''' = -stress(2w), with EI = 1.
initial_stiffness = 1 / (bond_range / (math.e * peak_stress)
                         + layer / layer_modulus)
decay = (initial_stiffness / 2) ** 0.25


def beam_slope(state):
    pull = np.interp(2 * state[0], openings, stresses, right=0.0)
    return (state[1], state[2], state[3], -float(pull))


def march(amplitude):
    """Start at w = 0 with the solution that decays ahead of the crack."""
    state = (0.0, decay * amplitude, 2 * decay**2 * amplitude,
             2 * decay**3 * amplitude)
    dx = 0.01
    while 2 * state[0] < openings[-1]:
        if state[1] <= 0:
            return None                    # closes again, never separates
        k1 = beam_slope(state)
        k2 = beam_slope([s + dx/2*k for s, k in zip(state, k1)])
        k3 = beam_slope([s + dx/2*k for s, k in zip(state, k2)])
        k4 = beam_slope([s + dx*k for s, k in zip(state, k3)])
        state = tuple(s + dx/6*(a + 2*b + 2*c + e) for s, a, b, c, e
                      in zip(state, k1, k2, k3, k4))
    return state


blade_force = 5e-4                        # small force means a long crack
low, high = 0.02, 50.0
assert march(low) is None and march(high)[3] > 0
for _ in range(55):
    middle = (low + high) / 2
    outcome = march(middle)
    if outcome is None or outcome[3] < -blade_force:
        low = middle
    else:
        high = middle
w0, w1, w2, w3 = march(high)
assert w3 < 0
assert abs((w2**2 - 2*w1*w3) / ductile_total - 1) < 2e-3
arm_length = -w2 / w3                     # bending moment vanishes at blade
half_opening = (w0 + w1*arm_length + w2*arm_length**2/2
                + w3*arm_length**3/6)
beam_reading = 9 * half_opening**2 / arm_length**4
assert abs(beam_reading / ductile_total - 1) < 0.01

# ---------- reversible work in water vapour ----------
temperature = 298.0
thermal = const.k * temperature
torr = const.torr
bond_density = 4e18
bare_cost = 4.0 * const.e
hydration = 3.5 * const.e                 # free energy gain at humid pressure
humid, dry_box = 10.0, 1e-3               # Torr
dry_work = bond_density * bare_cost
site_energy = bond_density * thermal
half_pressure = humid * math.exp(-hydration / thermal)


def work_at_pressure(pressure):
    return dry_work - site_energy * math.log1p(pressure / half_pressure)


def enumerated_coverage(log_activity):
    sites = 4
    weight_sum, water_sum = 0.0, 0.0
    for occupation in itertools.product((0, 1), repeat=sites):
        number = sum(occupation)
        weight = math.exp(number * log_activity)
        weight_sum += weight
        water_sum += number * weight
    return water_sum / weight_sum / sites


for pressure in (humid, dry_box):
    upper = math.log(pressure / half_pressure)
    adsorbed = (quad(enumerated_coverage, -40, 0)[0]
                + quad(enumerated_coverage, 0, 40)[0]
                + quad(enumerated_coverage, 40, upper)[0])
    assert abs(dry_work - site_energy * adsorbed
               - work_at_pressure(pressure)) < 1e-6

# ---------- water-assisted crack growth ----------
barrier_share = 0.2
reference_speed = 1e-6                    # m/s at reference_rate and humid
reference_rate = 2.0                      # J/m^2
rate_scale = site_energy / barrier_share
humid_work = work_at_pressure(humid)


def crack_speed(energy, pressure):
    common = reference_speed * math.exp((energy - reference_rate) / rate_scale)
    cleavage = common * pressure / humid
    healing = common * math.exp(-(energy - humid_work) / site_energy)
    return cleavage - healing


# Healing was fixed at the humid pressure; test the threshold elsewhere.
threshold = brentq(lambda g: crack_speed(g, dry_box), 0.1, 1.5, xtol=1e-13)
assert abs(threshold - work_at_pressure(dry_box)) < 1e-6
assert crack_speed(threshold - 0.05, dry_box) < 0

start_length = crack_length(dry_work)


def reading_after(seconds, pressure, speed_cap=math.inf):
    def growth(_, y):
        speed = crack_speed(release_rate(y[0]), pressure)
        return [speed / (1 + abs(speed) / speed_cap)]
    solution = solve_ivp(growth, (0, seconds), [start_length],
                         method="LSODA", rtol=1e-9, atol=1e-13)
    assert solution.success
    return release_rate(solution.y[0, -1])


def time_to_reach(energy, pressure):
    def integrand(g):
        return crack_length(g) / (4 * g * crack_speed(g, pressure))
    return quad(integrand, energy, dry_work, limit=300, epsabs=0,
                epsrel=1e-9)[0]


minute, day = 60.0, const.day
humid_minute = reading_after(minute, humid)
humid_day = reading_after(day, humid)
box_minute = reading_after(minute, dry_box)
box_day = reading_after(day, dry_box)
for seconds, pressure, value in ((minute, humid, humid_minute),
                                 (day, humid, humid_day),
                                 (day, dry_box, box_day)):
    assert abs(time_to_reach(value, pressure) / seconds - 1) < 1e-3
assert humid_work < humid_day < humid_minute < box_minute < dry_work

centre_time = 1e4
centre = reading_after(centre_time, humid)
decade_drop = (reading_after(centre_time / math.sqrt(10), humid)
               - reading_after(centre_time * math.sqrt(10), humid))
decade_formula = (rate_scale * math.log(10)
                  / (1 + 5 * rate_scale / (4 * centre)))
assert abs(decade_drop / decade_formula - 1) < 0.02
near_threshold = 0.4
years = time_to_reach(near_threshold, humid) / const.year

# ---------- size of neglected effects ----------
scaled_length = start_length / wafer
root_ratio = foundation_rate(scaled_length) / (0.75 / scaled_length**4)
c11, c12, c44 = 166.0, 64.0, 80.0         # rough cubic constants, GPa
elastic = np.diag([c11 - c12] * 3 + [c44] * 3)
elastic[:3, :3] += c12
soft = np.linalg.inv(elastic)
young_100 = 1 / soft[0, 0]
young_110 = 4 / (2*soft[0, 0] + 2*soft[0, 1] + soft[3, 3])
length_error = release_rate(start_length - 1e-3) / dry_work - 1
arm_slope = 1.5 * (blade / 2) / start_length

# Knudsen flow in a crack with opening^2 = opening_factor * distance.
opening_factor = 64 * dry_work / (2 * math.pi * modulus)
molecule = 18.015e-3 / const.N_A
mean_speed = math.sqrt(8 * thermal / (math.pi * molecule))
inner_distance = (0.3e-9)**2 / opening_factor


def transport_cap(pressure):
    density = pressure * torr / thermal
    return (density * mean_speed * opening_factor
            / (3 * bond_density * math.log(wafer / inner_distance)))


humid_capped = reading_after(minute, humid, transport_cap(humid))
box_day_capped = reading_after(day, dry_box, transport_cap(dry_box))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Bending modulus", modulus / 1e9, "GPa")
show("Wafer thickness", wafer * 1e6, "um")
show("Blade thickness", blade * 1e6, "um")
show("Temperature", temperature, "K")
show("Bond density", bond_density / 1e18, "per nm^2")
show("Bare cleavage cost per bond", bare_cost / const.e, "eV")
show("Hydration gain at humid pressure", hydration / const.e, "eV")
show("Humid water pressure", humid, "Torr")
show("Dry-box water pressure", dry_box, "Torr")
show("Thermal energy kT", thermal / const.e, "eV")
show("N kT", site_energy, "J/m^2")
show("Dry work", dry_work, "J/m^2")
show("Reversible work, humid", humid_work, "J/m^2")
show("Reversible work, dry box", work_at_pressure(dry_box), "J/m^2")
show("Barrier share alpha", barrier_share, "(no unit)")
show("Reference crack speed, humid", reference_speed * 1e6, "um/s")
show("G at reference speed", reference_rate, "J/m^2")
show("Rate scale g", rate_scale, "J/m^2")
show("Crack length at dry work", start_length * 1e3, "mm")
show("Humid reading, 1 min", humid_minute, "J/m^2")
show("Humid crack length, 1 min", crack_length(humid_minute) * 1e3, "mm")
show("Humid reading, 1 day", humid_day, "J/m^2")
show("Humid crack length, 1 day", crack_length(humid_day) * 1e3, "mm")
show("Dry-box reading, 1 min", box_minute, "J/m^2")
show("Dry-box reading, 1 day", box_day, "J/m^2")
show("Humid G at 10000 s", centre, "J/m^2")
show("Drop per time decade, computed", decade_drop, "J/m^2")
show("Drop per time decade, formula", decade_formula, "J/m^2")
show("Near-threshold G chosen", near_threshold, "J/m^2")
show("Humid time to that G", years, "years", 2)
show("Metal case: reversible work", metal_work, "J/m^2")
show("Metal case: layer thickness", layer, "nm")
show("Metal case: layer modulus", layer_modulus, "GPa")
show("Metal case: yield stress", yield_stress, "GPa")
show("Metal case: hardening modulus", hardening, "GPa")
show("Metal case: bond peak stress", peak_stress, "GPa")
show("Metal case: bond range", bond_range, "nm")
show("Metal case: plastic strain", 100 * plastic_strain, "%", 3)
show("Metal case: plastic work, formula", plastic_formula, "J/m^2")
show("Metal case: opening work, computed", ductile_total, "J/m^2")
show("Metal case: beam blade reading", beam_reading, "J/m^2")
show("Metal case: no-yield control", elastic_total, "J/m^2")
show("Metal case: dG/dW at fixed bond range, computed", amplification, "(no unit)")
show("Metal case: crack length", crack_length(ductile_total) * 1e3, "mm")
show("Root compliance changes G by", 100 * (root_ratio - 1), "%", 3)
show("Young modulus along <100>", young_100, "GPa", 3)
show("Young modulus along <110>", young_110, "GPa", 3)
show("L read 1 mm short raises G by", 100 * length_error, "%", 3)
show("Arm slope at blade", arm_slope, "rad", 2)
show("Transport speed limit, humid", transport_cap(humid) * 1e6, "um/s", 2)
show("Transport limit, dry box", transport_cap(dry_box) * 1e6, "um/s", 2)
show("Humid 1 min with transport limit", humid_capped, "J/m^2")
show("Dry-box 1 day with limit", box_day_capped, "J/m^2")
print("all assertions hold")
```

Printed output:

```
Bending modulus: 170 GPa
Wafer thickness: 725 um
Blade thickness: 100 um
Temperature: 298 K
Bond density: 4 per nm^2
Bare cleavage cost per bond: 4 eV
Hydration gain at humid pressure: 3.5 eV
Humid water pressure: 10 Torr
Dry-box water pressure: 0.001 Torr
Thermal energy kT: 0.02568 eV
N kT: 0.01646 J/m^2
Dry work: 2.563 J/m^2
Reversible work, humid: 0.3204 J/m^2
Reversible work, dry box: 0.472 J/m^2
Barrier share alpha: 0.2 (no unit)
Reference crack speed, humid: 1 um/s
G at reference speed: 2 J/m^2
Rate scale g: 0.08229 J/m^2
Crack length at dry work: 14.75 mm
Humid reading, 1 min: 2.074 J/m^2
Humid crack length, 1 min: 15.56 mm
Humid reading, 1 day: 1.507 J/m^2
Humid crack length, 1 day: 16.85 mm
Dry-box reading, 1 min: 2.56 J/m^2
Dry-box reading, 1 day: 2.225 J/m^2
Humid G at 10000 s: 1.674 J/m^2
Drop per time decade, computed: 0.1789 J/m^2
Drop per time decade, formula: 0.1785 J/m^2
Near-threshold G chosen: 0.4 J/m^2
Humid time to that G: 8.7e+03 years
Metal case: reversible work: 2 J/m^2
Metal case: layer thickness: 200 nm
Metal case: layer modulus: 150 GPa
Metal case: yield stress: 0.6 GPa
Metal case: hardening modulus: 10 GPa
Metal case: bond peak stress: 1 GPa
Metal case: bond range: 0.7358 nm
Metal case: plastic strain: 4 %
Metal case: plastic work, formula: 6.4 J/m^2
Metal case: opening work, computed: 8.4 J/m^2
Metal case: beam blade reading: 8.417 J/m^2
Metal case: no-yield control: 2 J/m^2
Metal case: dG/dW at fixed bond range, computed: 11 (no unit)
Metal case: crack length: 10.97 mm
Root compliance changes G by: -11.6 %
Young modulus along <100>: 130 GPa
Young modulus along <110>: 170 GPa
L read 1 mm short raises G by: 32.4 %
Arm slope at blade: 0.0051 rad
Transport speed limit, humid: 1.7e+02 um/s
Transport limit, dry box: 0.017 um/s
Humid 1 min with transport limit: 2.08 J/m^2
Dry-box 1 day with limit: 2.255 J/m^2
all assertions hold
```
